# Why exchange-striction polarization often falls as Hubbard U increases: a program that tests the result

```python
# RESULT UNDER TEST: exchange-striction polarization of an A-B chain with
# up-up-down-down spins follows from virtual hopping on antiparallel bonds:
#   J = 4 t^2 U/(U^2-Delta^2),  displacement u = beta J/K,
#   ionic dipole = Q e u,  electronic dipole = e d J Delta/(U^2-Delta^2).
# U: cost of double occupation; Delta: electron level of A minus that of B;
# t: hopping; beta: its decay rate; d: spacing; K: stiffness per AB pair;
# Q: rigid charge of B (A has -Q). Energies in eV, lengths in nm, charge in e.
# Independent side: self-consistent Hartree-Fock ring, finite-difference
# forces, and the electronic dipole from the many-electron position phase.
# The ionic dipole is the rigid charge times the relaxed displacement.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

SPACING, HOP, BETA = 0.27, 0.10, 18.0
STIFF, CHARGE, OFFSET, AREA = 1000.0, 3.0, 1.0, 0.24
SITES = 64
PAIRS = SITES // 2
UUDD = (1, 1, -1, -1)
# one e/nm^2 expressed in microcoulomb per square centimetre
TO_UC = const.e * 1e6 / 1e-14
VOLUME = AREA * 2 * SPACING


def exchange(U, delta=OFFSET, t=HOP):
    return 4 * t**2 * U / (U**2 - delta**2)


def formula_parts(U, delta=OFFSET):
    """Displacement, ionic dipole, electronic dipole per AB pair."""
    J = exchange(U, delta)
    u = BETA * J / STIFF
    return u, CHARGE * u, SPACING * J * delta / (U**2 - delta**2)


def ring(U, delta, u, spins=UUDD, t=HOP, parallel=1.0):
    """Hartree-Fock energy and electronic dipole per AB pair."""
    site = np.arange(SITES)
    s = np.array([spins[i % 4] for i in site])
    x = SPACING * site + u * (site % 2)
    h = np.diag(np.where(site % 2 == 0, delta / 2, -delta / 2))
    for i in site:
        j = (i + 1) % SITES
        stretch = u if i % 2 == 0 else -u
        amp = -t * np.exp(-BETA * stretch)
        if s[i] == s[j]:
            amp *= parallel
        h[i, j] = h[j, i] = amp
    up, down = (1.0 + s) / 2, (1.0 - s) / 2
    half = SITES // 2
    for _ in range(300):
        e_up, c_up = np.linalg.eigh(h + np.diag(U * down))
        e_dn, c_dn = np.linalg.eigh(h + np.diag(U * up))
        c_up, c_dn = c_up[:, :half], c_dn[:, :half]
        new_up, new_dn = (c_up**2).sum(1), (c_dn**2).sum(1)
        change = max(abs(new_up - up).max(), abs(new_dn - down).max())
        energy = e_up[:half].sum() + e_dn[:half].sum() - U * (up @ down)
        up, down = new_up, new_dn
        if change < 1e-11:
            break
    assert change < 1e-11, "self-consistency not reached"
    assert np.all(s * (up - down) > 0.5), "imposed spin order was lost"
    length = SITES * SPACING
    phase = np.exp(2j * np.pi * x / length)
    z = np.linalg.det(c_up.T @ (phase[:, None] * c_up))
    z = z * np.linalg.det(c_dn.T @ (phase[:, None] * c_dn))
    z = z * np.exp(-2j * np.pi * x.sum() / length)
    dipole = -length / (2 * np.pi) * np.angle(z) / PAIRS
    return energy / PAIRS, dipole


def force(U, delta, u=0.0, **kw):
    step = 1e-3
    high = ring(U, delta, u + step, **kw)[0]
    low = ring(U, delta, u - step, **kw)[0]
    return -(high - low) / (2 * step)


def relax(U, delta=OFFSET, **kw):
    u = 0.0
    for _ in range(4):
        u = force(U, delta, u, **kw) / STIFF
    return u, ring(U, delta, u, **kw)[1]


def polarization(dipole):
    return dipole / VOLUME * TO_UC


# Main comparison. Neglected hopping terms have relative size
# (t/(U-Delta))^2 times a number of order ten; the constant term in the
# tolerance covers finite ring length and the growth of J during relaxation.
U_values = [4.0, 5.0, 6.0, 8.0, 10.0]
relaxed = {}
for U in U_values:
    relaxed[U] = relax(U)
    u, ionic, electronic = formula_parts(U)
    tol = 0.005 + 30 * (HOP / (U - OFFSET))**2
    assert abs(relaxed[U][0] / u - 1) < tol
    assert abs(relaxed[U][1] / electronic - 1) < tol
totals = [CHARGE * relaxed[U][0] + relaxed[U][1] for U in U_values]
assert np.all(np.diff(totals) < 0)
force6 = force(6.0, OFFSET)
assert abs(force6 / (BETA * exchange(6.0)) - 1) < 0.02

# Logarithmic slopes at U = 6 eV from the relaxed ring.
lo, hi = relax(5.7), relax(6.3)
slope_ring = [np.log(hi[k] / lo[k]) / np.log(6.3 / 5.7) for k in (0, 1)]
den = 6.0**2 - OFFSET**2
slope_formula = [-(36 + OFFSET**2) / den, -(108 + OFFSET**2) / den]
assert np.allclose(slope_ring, slope_formula, atol=0.06)

# Reversed domain, inversion-symmetric order, and blocked parallel bonds.
domain = relax(6.0, spins=(1, -1, -1, 1))
assert np.allclose(domain, -np.array(relaxed[6.0]), rtol=1e-4, atol=1e-10)
alternating = relax(6.0, spins=(1, -1, 1, -1))
assert max(abs(np.array(alternating))) < 1e-8
blocked = relax(6.0, parallel=0.0)
assert abs(blocked[0] / relaxed[6.0][0] - 1) < 0.02

# Change U but keep J fixed by rescaling t: displacement must stay put.
t_fixed = HOP * np.sqrt(exchange(4.0) / exchange(10.0))
fixedJ = relax(10.0, t=t_fixed)
ratio_u = fixedJ[0] / relaxed[4.0][0]
ratio_el = fixedJ[1] / relaxed[4.0][1]
assert abs(ratio_u - 1) < 0.03
expected = (4.0**2 - OFFSET**2) / (10.0**2 - OFFSET**2)
assert abs(ratio_el / expected - 1) < 0.05

# Exact two-electron dimer: states A-up B-down, A-down B-up, AA, BB.
Ud = 6.0
dimer = np.array([[0, 0, HOP, HOP], [0, 0, -HOP, -HOP],
                  [HOP, -HOP, Ud + OFFSET, 0], [HOP, -HOP, 0, Ud - OFFSET]])
ed, vd = np.linalg.eigh(dimer)
J_exact = -ed[0]
moved = vd[3, 0]**2 - vd[2, 0]**2
assert abs(J_exact / exchange(Ud) - 1) < 0.01
assert abs(moved / (2 * exchange(Ud) * OFFSET / den) - 1) < 0.01

# Opposed contributions: reversed level offset with the same rigid charge.
opposed = {}
for U in (2.2, 3.0, 4.0, 6.0):
    r = relax(U, -OFFSET)
    opposed[U] = polarization(CHARGE * r[0] + r[1])
U_cancel = np.sqrt(OFFSET**2 + STIFF * SPACING * OFFSET / (CHARGE * BETA))
assert 2.2 < U_cancel < 3.0 and opposed[2.2] < 0 < opposed[3.0]
assert opposed[3.0] < opposed[4.0] > opposed[6.0]
best = minimize_scalar(lambda U: -sum(formula_parts(U, -OFFSET)[1:]),
                       bounds=(U_cancel, 10), method="bounded")


# Metal-oxygen-metal bridge in fixed mean-field levels; oxygen level is zero.
def bridge(D, S, tpd):
    """Antiparallel energy gain and oxygen electron difference."""
    def occupied(left, right, count):
        m = np.array([[left, tpd, 0], [tpd, 0, tpd], [0, tpd, right]])
        e, v = np.linalg.eigh(m)
        return np.array([e[:count].sum(), (v[1, :count]**2).sum()])
    full, empty = D - S, D
    par = occupied(full, full, 3) + occupied(empty, empty, 1)
    anti = occupied(full, empty, 2) + occupied(empty, full, 2)
    return par - anti


for D, S in ((3.0, 5.0), (4.0, 7.0), (5.0, 9.0)):
    tp = 0.1
    gain, oxygen = bridge(D, S, tp)
    assert abs(gain / (2 * tp**4 * (1 / S + 1 / D) / D**2) - 1) < 0.03
    assert abs(oxygen / (tp**4 * (4 / (D**3 * S) + 6 / D**4)) - 1) < 0.03
TPD, D0, S0 = 0.6, 2.0, 3.0
bridge_rows = [(v, *bridge(D0 + v / 2, S0 + v, TPD)) for v in (0., 3., 6.)]
assert np.all(np.diff([r[1] for r in bridge_rows]) < 0)
assert np.all(np.diff([r[2] for r in bridge_rows]) < 0)

# Neglected Hund channel: hopping from A into an empty orbital of B.
HUND, CRYSTAL = 0.8, 2.0
hund_share = {}
for U in (4.0, 6.0, 10.0):
    C = U - 2 * HUND - OFFSET + CRYSTAL
    par = np.linalg.eigvalsh([[0, HOP], [HOP, C - HUND]])[0]
    anti = np.linalg.eigvalsh([[0, HOP, 0], [HOP, C, -HUND],
                               [0, -HUND, C]])[0]
    assert abs((anti - par) / (HOP**2 * HUND / (C**2 - HUND**2)) - 1) < 0.02
    hund_share[U] = (anti - par) / (exchange(U) / 2)
assert hund_share[4.0] > hund_share[6.0] > hund_share[10.0]

# Other neglected effects at U = 6 eV.
MASS_CO, MASS_MN = 58.93, 54.94
mu = MASS_CO * MASS_MN / (MASS_CO + MASS_MN) * const.atomic_mass
omega = np.sqrt(STIFF * const.e / 1e-18 / mu)
zero_point = np.sqrt(const.hbar / (2 * mu * omega)) * 1e9
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
zp_gain = (weights @ np.exp(2 * BETA * zero_point * nodes)) / weights.sum() - 1
softening = 2 * BETA**2 * exchange(6.0) / STIFF
TEMP, SPIN = 10.0, 1.5
thermal = const.k * TEMP / const.e / exchange(6.0)

print(f"spacing d = {SPACING} nm; hopping t = {HOP} eV")
print(f"hopping decay beta = {BETA} 1/nm; level offset = {OFFSET} eV")
print(f"stiffness K = {STIFF} eV/nm^2; rigid charge Q = {CHARGE} e")
print(f"area per chain = {AREA} nm^2; volume per pair = {VOLUME:.4f} nm^3")
print(f"1 e/nm^2 = {TO_UC:.3f} uC/cm2")
print("FORMULA: U(eV) J(meV) force(meV/nm) u(pm)")
for U in U_values:
    J = exchange(U)
    print(f"{U:5.1f} {J*1e3:8.3f} {BETA*J*1e3:8.2f} "
          f"{formula_parts(U)[0]*1e3:8.4f}")
print("FORMULA: U(eV) P_ion P_el P_total (uC/cm2)")
for U in U_values:
    a, b = [polarization(p) for p in formula_parts(U)[1:]]
    print(f"{U:5.1f} {a:9.5f} {b:9.5f} {a+b:9.5f}")
print("HARTREE-FOCK RING: U(eV) P_ion P_el P_total (uC/cm2)")
for U in U_values:
    a, b = [polarization(p) for p in (CHARGE*relaxed[U][0], relaxed[U][1])]
    print(f"{U:5.1f} {a:9.5f} {b:9.5f} {a+b:9.5f}")
print(f"ring force at U=6 eV, u=0: {force6*1e3:.2f} meV/nm")
print(f"log slopes at 6 eV, formula: ion {slope_formula[0]:.3f}, "
      f"el {slope_formula[1]:.3f}")
print(f"log slopes at 6 eV, ring: ion {slope_ring[0]:.3f}, "
      f"el {slope_ring[1]:.3f}")
print(f"J held fixed, U 4 to 10 eV: t becomes {t_fixed:.4f} eV")
print(f"  ratio of u = {ratio_u:.4f}; ratio of P_el = {ratio_el:.4f}")
print(f"  ratio of P_el by formula = {expected:.4f}")
print(f"parallel hopping removed: u ratio {blocked[0]/relaxed[6.0][0]:.5f}")
print(f"exact dimer J at 6 eV = {J_exact*1e3:.3f} meV")
print("OPPOSED PARTS (offset -1 eV), ring: U(eV) P_total(uC/cm2)")
for U, value in opposed.items():
    print(f"{U:5.1f} {value:9.5f}")
print(f"formula: cancellation at {U_cancel:.3f} eV, maximum at {best.x:.3f} eV")
print(f"BRIDGE: t_pd={TPD} eV, D={D0}+U/2 eV, S={S0}+U eV")
print("input U(eV) gain(meV) oxygen electron difference(1e-3)")
for v, gain, oxygen in bridge_rows:
    print(f"{v:5.1f} {gain*1e3:9.3f} {oxygen*1e3:9.3f}")
print(f"Hund channel: J_H={HUND} eV, crystal splitting={CRYSTAL} eV")
print("  share of main gain at U=4,6,10 eV: "
      + ", ".join(f"{100*v:.1f}%" for v in hund_share.values()))
print(f"exchange softening of K at 6 eV = {100*softening:.2f}%")
print(f"single AB oscillator: zero-point amplitude = {zero_point*1e3:.2f} pm; "
      f"J raised by {100*zp_gain:.2f}%")
print(f"kT/J at {TEMP:.0f} K and U=6 eV = {thermal:.3f}")
print(f"isolated spin-{SPIN} pair: correlation up to "
      f"{(SPIN+1)/SPIN:.2f} x classical")
print("success")
```

Output:

```
spacing d = 0.27 nm; hopping t = 0.1 eV
hopping decay beta = 18.0 1/nm; level offset = 1.0 eV
stiffness K = 1000.0 eV/nm^2; rigid charge Q = 3.0 e
area per chain = 0.24 nm^2; volume per pair = 0.1296 nm^3
1 e/nm^2 = 16.022 uC/cm2
FORMULA: U(eV) J(meV) force(meV/nm) u(pm)
  4.0   10.667   192.00   0.1920
  5.0    8.333   150.00   0.1500
  6.0    6.857   123.43   0.1234
  8.0    5.079    91.43   0.0914
 10.0    4.040    72.73   0.0727
FORMULA: U(eV) P_ion P_el P_total (uC/cm2)
  4.0   0.07121   0.02374   0.09494
  5.0   0.05563   0.01159   0.06722
  6.0   0.04578   0.00654   0.05232
  8.0   0.03391   0.00269   0.03660
 10.0   0.02697   0.00136   0.02833
HARTREE-FOCK RING: U(eV) P_ion P_el P_total (uC/cm2)
  4.0   0.07169   0.02393   0.09562
  5.0   0.05594   0.01165   0.06759
  6.0   0.04599   0.00657   0.05255
  8.0   0.03403   0.00270   0.03672
 10.0   0.02705   0.00136   0.02841
ring force at U=6 eV, u=0: 123.45 meV/nm
log slopes at 6 eV, formula: ion -1.057, el -3.114
log slopes at 6 eV, ring: ion -1.062, el -3.122
J held fixed, U 4 to 10 eV: t becomes 0.1625 eV
  ratio of u = 1.0003; ratio of P_el = 0.1512
  ratio of P_el by formula = 0.1515
parallel hopping removed: u ratio 1.00000
exact dimer J at 6 eV = 6.849 meV
OPPOSED PARTS (offset -1 eV), ring: U(eV) P_total(uC/cm2)
  2.2  -0.04832
  3.0   0.03765
  4.0   0.04777
  6.0   0.03942
formula: cancellation at 2.449 eV, maximum at 3.923 eV
BRIDGE: t_pd=0.6 eV, D=2.0+U/2 eV, S=3.0+U eV
input U(eV) gain(meV) oxygen electron difference(1e-3)
  0.0    37.814    37.036
  3.0     8.374     5.658
  6.0     3.012     1.507
Hund channel: J_H=0.8 eV, crystal splitting=2.0 eV
  share of main gain at U=4,6,10 eV: 13.7%, 8.2%, 4.5%
exchange softening of K at 6 eV = 0.44%
single AB oscillator: zero-point amplitude = 4.38 pm; J raised by 1.25%
kT/J at 10 K and U=6 eV = 0.126
isolated spin-1.5 pair: correlation up to 1.67 x classical
success
```
